# Corner charge of a two-dimensional insulator: bulk quadrupole and edge polarizations: a numerical check

```python
# Result under test: for a gapped 2D crystal with zero bulk polarization and neutral gapped
# edges, the macroscopic top-right corner charge Qc = int rho F(x) G(y) (F, G: linear ramps
# one lattice constant wide) obeys  Qc = q/(ab) + PT + PR (mod e), where q is the xy quadrupole
# of a bulk Wannier tile, PT = x-dipole/a of a top-edge tile, PR = y-dipole/b of a right-edge
# tile. Each term is gauge dependent; the sum in one gauge is not; edge decoration changes Qc.
# Model: pi-flux BBH lattice, sites 1..4 at (+,+),(-,+),(-,-),(+,-)*(a/4,b/4), ion +2 at the
# cell centre, intracell hops gx,gy, intercell hops lx,ly, on-site -dl (1,3), +dl (2,4).
# Chains: orbitals d (-eta), c (+eta), ion +1 per cell, coupling tc to the lattice.
# Qc comes from flake densities; q from a torus; PT, PR from ribbons. Units: e, bohr, hartree.
import numpy as np
from scipy.constants import e as e_coulomb

N = 14
TOL = 1e-5       # exponential finite-size tails at half the sample width
TOL_SYM = 1e-4   # smaller gaps (slower tails) in the symmetry tests
T1, T2, TM, ETA_M, THETA = 0.06, 0.02, 0.03, 0.05, 0.3
OFF = {1: (.25, .25), 2: (-.25, .25), 3: (-.25, -.25), 4: (.25, -.25)}
# C4 images (top, left, bottom, right) of the couplings c-1 and d-2: (site, sign)
LINK = {0: ((1, 1), (2, 1)), 1: ((2, 1), (3, -1)), 2: ((3, -1), (4, -1)), 3: ((4, -1), (1, -1))}


def rot(x, y, k):
    for _ in range(k):
        x, y = -y, x
    return x, y


def nxt(i, per):
    return (i + 1) % N if (per or i + 1 < N) else None


def solve(p, perx=False, pery=False, sides=(), chain='RM', tc=0.0, eta=0.04, extra=0):
    c0 = (N - 1) / 2
    idx, frac, home, eps, bonds, ions = {}, [], [], [], [], []

    def add(key, f, cell, en):
        idx[key] = len(frac); frac.append(f); home.append(cell); eps.append(en)
    for m in range(N):
        for n in range(N):
            ions.append((m - c0, n - c0, 2.0, m, n))
            for t, (ox, oy) in OFF.items():
                add((t, m, n), (m - c0 + ox, n - c0 + oy), (m, n), -p['dl'] if t % 2 else p['dl'])
            bonds += [((1, m, n), (2, m, n), p['gx']), ((4, m, n), (3, m, n), p['gx']),
                      ((1, m, n), (4, m, n), p['gy']), ((2, m, n), (3, m, n), -p['gy'])]
            mx, ny = nxt(m, perx), nxt(n, pery)
            if mx is not None:
                bonds += [((1, m, n), (2, mx, n), p['lx']), ((4, m, n), (3, mx, n), p['lx'])]
            if ny is not None:
                bonds += [((1, m, n), (4, m, ny), p['ly']), ((2, m, n), (3, m, ny), -p['ly'])]
    h = N / 2 + 0.25
    for k in sides:
        for j in range(N):
            u = j - c0
            cx, cy = rot(u, c0, k)
            cell = (int(round(cx + c0)), int(round(cy + c0)))
            ions.append(rot(u, h, k) + (1.0,) + cell)
            kc, kd = ('c', k, j), ('d', k, j)
            if chain == 'RM':
                add(kc, rot(u + .25, h, k), cell, eta)
                add(kd, rot(u - .25, h, k), cell, -eta)
                (sc, gc), (sd, gd) = LINK[k]
                bonds += [(kc, kd, T1), (kc, (sc,) + cell, gc * tc), (kd, (sd,) + cell, gd * tc)]
                jn = nxt(j, perx and k == 0)
                if jn is not None:
                    bonds.append((kc, ('d', k, jn), T2))
            else:  # mirror-symmetric chain: c on the ion, d on the cell boundaries
                add(kc, rot(u, h, k), cell, eta)
                add(kd, rot(u - .5, h, k), cell, -eta)
                if j == N - 1:
                    add(('d', k, N), rot(u + .5, h, k), cell, -eta)
                bonds += [(kc, kd, TM), (kc, ('d', k, j + 1), TM)]
                bonds += [(kc, (t,) + cell, tc) for t in ((1, 2) if k == 0 else (3, 4))]
    H = np.diag(np.array(eps))
    for k1, k2, t in bonds:
        H[idx[k1], idx[k2]] += t; H[idx[k2], idx[k1]] += t
    ions = np.array(ions)
    ne = int(round(ions[:, 2].sum())) + extra
    E, V = np.linalg.eigh(H)
    gap = E[ne] - E[ne - 1]
    assert gap > 0.02
    return dict(idx=idx, f=np.array(frac), home=home, ions=ions, V=V[:, :ne],
                per=(perx, pery), gap=gap)


def ramp(z):
    return np.clip(z + 0.5, 0.0, 1.0)


def corner(s, sx=1, sy=1, x0=0.3, y0=-0.4):
    def wgt(r):
        return ramp(sx * (r[:, 0] - x0)) * ramp(sy * (r[:, 1] - y0))
    return s['ions'][:, 2] @ wgt(s['ions']) - (s['V'] ** 2).sum(1) @ wgt(s['f'])


def wannier(s, gauge):
    tags = (2, 4, 'd') if gauge == 'C' else (1, 3, 'd')
    keys = [k for k in s['idx'] if k[0] in tags]
    col = {k: i for i, k in enumerate(keys)}
    T = np.zeros((len(s['f']), len(keys)))
    for k in keys:
        T[s['idx'][k], col[k]] = 1.0
    if gauge == 'B':
        c, sn = np.cos(THETA), np.sin(THETA)
        for k in keys:
            if k[0] == 1:
                mx, ny = nxt(k[1], s['per'][0]), nxt(k[2], s['per'][1])
                if mx is not None and ny is not None:
                    k3 = (3, mx, ny)
                    T[s['idx'][k], col[k]] = c; T[s['idx'][k3], col[k]] = sn
                    T[s['idx'][k3], col[k3]] = c; T[s['idx'][k], col[k3]] = -sn
    U, sv, Wt = np.linalg.svd(s['V'].T @ T)
    assert len(keys) == s['V'].shape[1] and sv.min() > 0.1
    return s['V'] @ U @ Wt, keys, col


def rel(s, r, cell):
    d = r[:, :2] - (np.array(cell) - (N - 1) / 2)
    for ax in (0, 1):
        if s['per'][ax]:
            d[:, ax] = (d[:, ax] + N / 2) % N - N / 2
    return d


def moments(s, wan, cell):
    """charge, dx/a, dy/b, qxy/(ab) of the tile of one cell, about the cell centre"""
    W, keys, _ = wan
    cols = [i for i, k in enumerate(keys) if s['home'][s['idx'][k]] == cell]
    rho = -(W[:, cols] ** 2).sum(1)
    io = s['ions'][(s['ions'][:, 3] == cell[0]) & (s['ions'][:, 4] == cell[1])]
    d = np.vstack([rel(s, s['f'], cell), rel(s, io, cell)])
    w = np.concatenate([rho, io[:, 2]])
    return np.array([w.sum(), w @ d[:, 0], w @ d[:, 1], w @ (d[:, 0] * d[:, 1])])


def edge(s, wan, which):
    M = N // 2
    cells = {'T': [(M, n) for n in range(M, N)], 'R': [(m, M) for m in range(M, N)],
             'L': [(m, M) for m in range(M)]}[which]
    tot = sum(moments(s, wan, c) for c in cells)
    assert abs(tot[0]) < 1e-9
    return tot[1] if which == 'T' else tot[2]


def chain_polarization(eta, nk=4000):
    k = 2 * np.pi * np.arange(nk) / nk
    Hk = np.zeros((nk, 2, 2), complex)
    Hk[:, 0, 0], Hk[:, 1, 1] = -eta, eta
    Hk[:, 0, 1] = T1 * np.exp(.5j * k) + T2 * np.exp(-.5j * k)
    Hk[:, 1, 0] = Hk[:, 0, 1].conj()
    u = np.linalg.eigh(Hk)[1][:, :, 0]
    un = np.vstack([u[1:], u[:1] * np.exp(-2j * np.pi * np.array([-.25, .25]))])
    phi = -np.angle(np.prod((u.conj() * un).sum(1)))
    return -phi / (2 * np.pi)


# ramp identity by explicit summation
ms = np.arange(-30, 31)
for u, x0 in ((0.37, 0.11), (-2.6, 0.8), (4.25, -1.3)):
    assert abs((ramp(u + ms - x0) - ramp(ms - x0)).sum() - u) < 1e-12

# atomic insulator with zero charge density, gauge U = exp[i lam (T + T^+)/2]
lam, L = 0.8, 22
G = np.zeros((L * L, L * L))
for m in range(L - 1):
    for n in range(L - 1):
        G[m * L + n, (m + 1) * L + n + 1] = G[(m + 1) * L + n + 1, m * L + n] = 0.5
g, Vg = np.linalg.eigh(G)
prob = np.abs((Vg * np.exp(1j * lam * g)) @ Vg.T) ** 2
X, Y, M = np.repeat(np.arange(L), L), np.tile(np.arange(L), L), L // 2
q_at = -prob[:, M * L + M] @ ((X - M) * (Y - M))
PT_at = -sum(prob[:, M * L + n] @ (X - M) for n in range(M, L))
PR_at = -sum(prob[:, m * L + M] @ (Y - M) for m in range(M, L))
assert abs(q_at + lam ** 2 / 2) < 1e-9
assert abs(PT_at - lam ** 2 / 4) < 1e-9 and abs(PR_at - lam ** 2 / 4) < 1e-9
print(f"atomic insulator: lambda = {lam}, flake {L}x{L} sites")
print(f"  q/(ab) = {q_at:.6f} e, PT = {PT_at:.6f} e, PR = {PR_at:.6f} e")

a, b = 6.0, 8.0
p = dict(gx=0.10, lx=0.03, gy=0.08, ly=0.02, dl=0.04)
print(f"model: a = {a} bohr, b = {b} bohr, {N}x{N} cells, theta = {THETA} rad")
print("  " + ", ".join(f"{k} = {v} Ha" for k, v in p.items()))
flake, torus = solve(p), solve(p, True, True)
ribx, riby = solve(p, perx=True), solve(p, pery=True)
Qc, QTL = corner(flake), corner(flake, -1, 1)
print(f"gap: torus {torus['gap']:.5f} Ha, flake {flake['gap']:.5f} Ha")
print(f"flake Qc(TR) = {Qc:.6f} e = {Qc * e_coulomb:.4e} C; Qc(TL) = {QTL:.6f} e")
assert abs(Qc) > 0.01
assert abs(corner(flake, 1, 1, -0.85, 0.62) - Qc) < TOL
res, mid = {}, (N // 2, N // 2)
for gname in 'ABC':
    mb = moments(torus, wannier(torus, gname), mid)
    assert np.abs(mb[:3]).max() < TOL
    wy = wannier(riby, gname)
    PT, PR, PL = edge(ribx, wannier(ribx, gname), 'T'), edge(riby, wy, 'R'), edge(riby, wy, 'L')
    res[gname] = (mb[3], PT, PR)
    assert abs(mb[3] + PT + PR - Qc) < TOL
    assert abs(-mb[3] - PT + PL - QTL) < TOL
    print(f"gauge {gname}: q = {mb[3] * a * b:.5f} e bohr^2, q/(ab) = {mb[3]:.6f} e")
    print(f"  PT = {PT:.6f} e, PR = {PR:.6f} e, PL = {PL:.6f} e, sum TR = {mb[3] + PT + PR:.6f} e")
assert abs(res['A'][0] - res['B'][0]) > 0.01 and abs(res['A'][0] - res['C'][0]) > 0.003
mixed = res['A'][0] + res['B'][1] + res['B'][2]
assert abs(mixed - Qc) > 0.01
print(f"mixed gauges, q(A)/(ab) + PT(B) + PR(B) = {mixed:.6f} e")

# change of q under the pair rotation, from gauge-A matrix elements (lengths in a and b)
WA, _, colA = wannier(torus, 'A')
al, be = WA[:, colA[(1,) + mid]], WA[:, colA[(3, mid[0] + 1, mid[1] + 1)]]
d = rel(torus, torus['f'], mid)
sn, cs = np.sin(THETA), np.cos(THETA)
ra, rb, rab = al ** 2 @ d, be ** 2 @ d, (al * be) @ d
dq = (sn ** 2 * (ra - rb) - 2 * sn * cs * rab).sum()
assert abs(dq - (res['B'][0] - res['A'][0])) < TOL
print(f"r_alpha = ({ra[0] * a:.5f}, {ra[1] * b:.5f}) bohr, r_beta = ({rb[0] * a:.5f}, {rb[1] * b:.5f}) bohr")
print(f"<alpha|r|beta> = ({rab[0] * a:.5f}, {rab[1] * b:.5f}) bohr")
print(f"dq/(ab): formula {dq:.6f} e, direct B-A {res['B'][0] - res['A'][0]:.6f} e")

# Rice-Mele chain on the top edge
print(f"Rice-Mele chain: t1 = {T1} Ha, t2 = {T2} Ha")
for eta in (0.02, 0.04, 0.08):
    s, Pc = solve(p, sides=(0,), eta=eta), chain_polarization(eta)
    assert abs(corner(s) - Qc - Pc) < TOL and abs(corner(s, -1, 1) - QTL + Pc) < TOL
    assert abs(Pc) > 0.03
    print(f"  decoupled eta = {eta} Ha: P_chain(Berry) = {Pc:.6f} e, Qc = {corner(s):.6f} e")
tc = 0.02
fd, rd = solve(p, sides=(0,), tc=tc), solve(p, perx=True, sides=(0,), tc=tc)
Qd = corner(fd)
assert abs(Qd - Qc) > 0.05
assert abs(corner(fd, 1, -1) - corner(flake, 1, -1)) < TOL
print(f"  coupled eta = 0.04 Ha, tc = {tc} Ha: Qc = {Qd:.6f} e = {Qd * e_coulomb:.4e} C")
for gname in 'AB':
    PT = edge(rd, wannier(rd, gname), 'T')
    tot = res[gname][0] + PT + res[gname][2]
    assert abs(tot - Qd) < TOL
    print(f"    gauge {gname}: PT = {PT:.6f} e, sum = {tot:.6f} e")

signs = ((1, 1), (-1, 1), (-1, -1), (1, -1))


def four(s, label, target):
    Q = np.array([corner(s, *sg) for sg in signs])
    if target is not None:
        assert np.abs(Q - target).max() < TOL_SYM
    print(f"  {label}: " + " ".join(f"{x:+.5f}" for x in Q) + f" e, gap {s['gap']:.4f} Ha")
    return Q


print("corner charges listed as TR TL BL BR")
pm = dict(p, dl=0.0)
print(f"mirrors Mx, My (dl = 0 Ha); chains t = {TM} Ha, eta = {ETA_M} Ha, tc = {tc} Ha")
four(solve(pm), "bare", 0.0)
four(solve(pm, sides=(0, 2), chain='M', tc=tc, eta=ETA_M, extra=2), "top+bottom chains", -0.5)

tr = 0.01
pt = dict(gx=0.10, lx=0.03, gy=0.10, ly=0.03, dl=0.0)
po = dict(gx=0.03, lx=0.10, gy=0.03, ly=0.10, dl=0.0)
print(f"C4 square model, dl = 0 Ha; chains eta = 0.04 Ha, tc = {tr} Ha")
print(f"  trivial g = {pt['gx']} Ha, l = {pt['lx']} Ha; topological g = {po['gx']} Ha, l = {po['lx']} Ha")
four(solve(pt), "trivial bare", 0.0)
four(solve(pt, sides=(0, 1, 2, 3), tc=tr), "trivial pinwheel", 0.0)
Qone = four(solve(pt, sides=(0,), tc=tr), "trivial top chain only", None)
assert abs(Qone[0]) > 0.05 and abs(Qone[1]) > 0.05
four(solve(po, extra=2), "topological bare, corner modes filled", -0.5)
four(solve(po, sides=(0, 1, 2, 3), tc=tr, extra=2), "topological pinwheel", -0.5)
tq = solve(pt, True, True)
qA, qC = (moments(tq, wannier(tq, x), mid)[3] for x in 'AC')
assert abs(qA) > 0.003 and abs(qA + qC) < TOL
print(f"  trivial C4 bulk: q/(a^2) = {qA:.6f} e (gauge A), {qC:.6f} e (gauge C)")
print("ALL CHECKS PASSED")
```

Printed output:

```
atomic insulator: lambda = 0.8, flake 22x22 sites
  q/(ab) = -0.320000 e, PT = 0.160000 e, PR = 0.160000 e
model: a = 6.0 bohr, b = 8.0 bohr, 14x14 cells, theta = 0.3 rad
  gx = 0.1 Ha, lx = 0.03 Ha, gy = 0.08 Ha, ly = 0.02 Ha, dl = 0.04 Ha
gap: torus 0.20100 Ha, flake 0.20289 Ha
flake Qc(TR) = -0.039785 e = -6.3743e-21 C; Qc(TL) = 0.039785 e
gauge A: q = -2.14637 e bohr^2, q/(ab) = -0.044716 e
  PT = 0.002013 e, PR = 0.002918 e, PL = -0.002918 e, sum TR = -0.039785 e
gauge B: q = -7.62942 e bohr^2, q/(ab) = -0.158946 e
  PT = 0.059550 e, PR = 0.059611 e, PL = -0.059611 e, sum TR = -0.039785 e
gauge C: q = -1.27807 e bohr^2, q/(ab) = -0.026627 e
  PT = -0.005437 e, PR = -0.007721 e, PL = 0.007721 e, sum TR = -0.039785 e
mixed gauges, q(A)/(ab) + PT(B) + PR(B) = 0.074445 e
r_alpha = (0.91940, 1.48959) bohr, r_beta = (5.08060, 6.51041) bohr
<alpha|r|beta> = (-0.03220, 0.02668) bohr
dq/(ab): formula -0.114230 e, direct B-A -0.114230 e
Rice-Mele chain: t1 = 0.06 Ha, t2 = 0.02 Ha
  decoupled eta = 0.02 Ha: P_chain(Berry) = 0.089152 e, Qc = 0.049367 e
  decoupled eta = 0.04 Ha: P_chain(Berry) = 0.149876 e, Qc = 0.110091 e
  decoupled eta = 0.08 Ha: P_chain(Berry) = 0.206106 e, Qc = 0.166321 e
  coupled eta = 0.04 Ha, tc = 0.02 Ha: Qc = 0.112497 e = 1.8024e-20 C
    gauge A: PT = 0.154295 e, sum = 0.112497 e
    gauge B: PT = 0.211832 e, sum = 0.112497 e
corner charges listed as TR TL BL BR
mirrors Mx, My (dl = 0 Ha); chains t = 0.03 Ha, eta = 0.05 Ha, tc = 0.02 Ha
  bare: -0.00000 +0.00000 +0.00000 +0.00000 e, gap 0.1865 Ha
  top+bottom chains: -0.50000 -0.50000 -0.50000 -0.50000 e, gap 0.0910 Ha
C4 square model, dl = 0 Ha; chains eta = 0.04 Ha, tc = 0.01 Ha
  trivial g = 0.1 Ha, l = 0.03 Ha; topological g = 0.03 Ha, l = 0.1 Ha
  trivial bare: +0.00000 +0.00000 +0.00000 +0.00000 e, gap 0.2005 Ha
  trivial pinwheel: +0.00000 -0.00000 +0.00000 -0.00000 e, gap 0.1120 Ha
  trivial top chain only: +0.15025 -0.15025 +0.00000 +0.00000 e, gap 0.1121 Ha
  topological bare, corner modes filled: -0.50000 -0.50000 -0.50000 -0.50000 e, gap 0.0711 Ha
  topological pinwheel: -0.50000 -0.50000 -0.50000 -0.50000 e, gap 0.0567 Ha
  trivial C4 bulk: q/(a^2) = -0.011019 e (gauge A), 0.011019 e (gauge C)
ALL CHECKS PASSED
```
